If the electron density of an AlGaN/GaN channel is set equal to the polarization charge at the interface, barrier thickness drops out of the design. For the parameters used below, that charge is worth $1.58\times10^{13}$ electrons per cm². At zero temperature, the model derived here gives about a tenth of this density for a 4 nm barrier and no channel at all below 3.3 nm. Polarization charge attracts electrons but does not supply them. The supply, taken here to be donors at the surface, brings in the thickness.

## 1. The fixed charge

Let $z$ run from the surface ($z=0$) into the crystal. AlGaN fills $0<z<t$ and thick, undoped GaN lies beyond. The crystal is Ga-face, so the polar axis $c$ points out of the surface, along $-z$. Formulas are in SI units, with $e>0$.

Let $P_b$ and $P_g$ be the $z$ components of the zero-field polarization in barrier and GaN; the response to a field is contained in the permittivities $\varepsilon_b$ and $\varepsilon_g$. Bound charge is $-dP/dz$, so the interface carries

$$\sigma=P_b-P_g .$$

The GaN is unstrained. The barrier is stretched in the plane by $\epsilon_{xx}=\epsilon_{yy}$ and is free to relax along $z$. Its normal stress therefore vanishes:

$$C_{33}\epsilon_{zz}+2C_{13}\epsilon_{xx}=0,\qquad \epsilon_{zz}=-\frac{2C_{13}}{C_{33}}\epsilon_{xx}.$$

The piezoelectric polarization along $c$ is $e_{33}\epsilon_{zz}+2e_{31}\epsilon_{xx}$. Its $z$ component has the opposite sign:

$$P_{pz}=2\epsilon_{xx}\left(e_{33}\frac{C_{13}}{C_{33}}-e_{31}\right).$$

For roughly 30 % aluminium I take $\epsilon_{xx}=0.007$, $e_{33}=0.95$ C/m², $e_{31}=-0.50$ C/m² and $C_{13}/C_{33}=100/400$. Then

$$P_{pz}=0.014\,(0.2375+0.50)=0.01033\ \text{C/m}^2=1.03\ \mu\text{C/cm}^2 .$$

With a step of 1.50 µC/cm² in spontaneous polarization, $\sigma=2.53$ µC/cm² and $\sigma/e=1.58\times10^{13}$ cm⁻².

The other bound charges are $-P_b$ at the surface and $+P_g$ at the far end of the GaN. I assume that the GaN's own dipole is compensated, by $+P_g$ at the surface and $-P_g$ at the far end, so that the field deep in the GaN is zero. The fixed surface charge is then $-P_b+P_g=-\sigma$.

## 2. The simplest case: an empty channel

Suppose all surface donors are neutral and the channel is empty. The sheets $-\sigma$ and $+\sigma$ form a capacitor, and the barrier field is $F_b=-\sigma/\varepsilon_b$. An electron feels the force $-eF=-dE_C/dz$, so $dE_C/dz=eF$. The conduction-band edge therefore falls from the surface to the interface by

$$E_C(0)-E_C(t^-)=\frac{e\sigma t}{\varepsilon_b}.$$

At the interface it drops by a further $\Delta E_C$, the band offset. The GaN band is flat, because no field enters it.

Let the donor level lie $E_D$ below the band edge at the surface. Measured from the GaN band edge, its energy is

$$\frac{e\sigma t}{\varepsilon_b}+\Delta E_C-E_D .$$

While this is negative, a donor electron would have to gain energy to enter the GaN, and at zero temperature it stays. The level rises in proportion to $t$ and reaches the GaN band edge at

$$\boxed{t_{cr}=\frac{\varepsilon_b\,(E_D-\Delta E_C)}{e\sigma}}$$

This needs $E_D>\Delta E_C$; a shallower donor would give up its electrons for any thickness.

For the example I take $E_D=1.50$ eV, $\Delta E_C=0.45$ eV and a relative permittivity of 9.0, so $\varepsilon_b=7.97\times10^{-11}$ F/m:

$$t_{cr}=\frac{7.97\times10^{-11}\times1.05}{0.02533}\ \text{m}=3.30\ \text{nm}.$$

Two limits agree with this picture. As $\sigma\to0$, $t_{cr}$ grows without bound, since nothing lifts the donor level. As $E_D\to\Delta E_C$, it goes to zero, since no lifting is needed.

If there are no donors, the barrier's valence band can play their part. It lies one barrier gap $E_{g,b}$ below the conduction band, so the same argument, with $E_D$ replaced by $E_{g,b}$, gives the thickness at which electrons leave it. Holes then remain at the surface. Their confinement energy, neglected here, would raise this thickness.

## 3. Electrons as a sheet without energy of their own

Now let $n$ electrons per area sit in the GaN at the interface, and let $N^+$ donors per area be ionized. The field vanishes outside the crystal and deep in the GaN, so the charge between must add up to zero:

$$-\sigma+eN^++\sigma-en=0\quad\Rightarrow\quad N^+=n .$$

The surface sheet is now $-\sigma+en$, so the barrier field becomes

$$F_b=-\frac{\sigma-en}{\varepsilon_b}.$$

Each transferred electron weakens the field that drives the transfer.

In equilibrium the Fermi level $E_F$ is common to surface and channel. If the donors are much denser than $n$, they are only partly ionized, and at zero temperature $E_F$ lies at their level. The surface barrier $\Phi=E_C(0)-E_F$ is then pinned at $E_D$.

As a first version, put $E_F$ at the GaN band edge, as if the electrons had no confinement or kinetic energy. Adding the steps from channel to surface gives

$$E_D=\frac{e(\sigma-en)t}{\varepsilon_b}+\Delta E_C .$$

Solve for $\sigma-en$ and use the definition of $t_{cr}$:

$$\sigma-en=\frac{\varepsilon_b(E_D-\Delta E_C)}{et}=\sigma\frac{t_{cr}}{t},$$

$$n=\frac{\sigma}{e}\left(1-\frac{t_{cr}}{t}\right),\qquad t>t_{cr}.$$

At $t=t_{cr}$ this gives $n=0$, joining the empty channel. For $t\to\infty$ it gives $n\to\sigma/e$. The voltage across the barrier stays at $(E_D-\Delta E_C)/e=1.05$ V throughout. A fixed voltage across a thicker capacitor needs less charge, so less of $\sigma$ remains unscreened.

## 4. The energy of the channel

Real electrons need energy to fit into the narrow well formed by the interface and the field that pulls them towards it. That field comes from the net positive charge on the barrier side, screened by the electrons themselves. Let $\Delta(n)$ be the height of $E_F$ above the GaN band edge at the interface. The path from $E_F$ up to the surface band edge now gives

$$\Phi=\frac{e(\sigma-en)t}{\varepsilon_b}+\Delta E_C-\Delta(n).$$

The minus sign arises because the path starts at $E_F$, already $\Delta$ above the band edge. Setting $\Phi=E_D$, multiplying by $\varepsilon_b/(e^2t)$ and solving for the explicit $n$ gives

$$\boxed{n=\frac{\sigma}{e}\left(1-\frac{t_{cr}}{t}\right)-\frac{\varepsilon_b\,\Delta(n)}{e^2t}}$$

To estimate $\Delta$, I treat the barrier as a hard wall, let all electrons share one subband, and include their repulsion in the mean field (Hartree) approximation. With $x=z-t$ the distance from the interface, take the trial function

$$\psi(x)=\sqrt{\frac{b^3}{2}}\;x\,e^{-bx/2}.$$

It is normalized because $\int_0^\infty x^2e^{-bx}dx=2/b^3$, and the mean distance from the wall is $3/b$.

**Kinetic energy.** Since $\psi'=\sqrt{b^3/2}\,(1-bx/2)e^{-bx/2}$,

$$\int_0^\infty\psi'^2dx=\frac{b^3}{2}\left(\frac1b-\frac1b+\frac{1}{2b}\right)=\frac{b^2}{4},\qquad T=\frac{\hbar^2b^2}{8m}.$$

**Potential energy.** The fraction of electrons beyond $x$ is

$$Q(x)=\int_x^\infty\psi^2ds=e^{-bx}\left(1+bx+\tfrac12b^2x^2\right).$$

Gauss's law gives the GaN field $enQ/\varepsilon_g$, so the potential energy is $V(x)=(e^2n/\varepsilon_g)\int_0^xQ\,ds$. Exchanging the order of integration in its mean gives

$$W=\int_0^\infty\psi^2V\,dx=\frac{e^2n}{\varepsilon_g}\int_0^\infty Q^2dx .$$

With $u=bx$, the square is $e^{-2u}(1+2u+2u^2+u^3+u^4/4)$. Using $\int_0^\infty u^ke^{-2u}du=k!/2^{k+1}$,

$$\int_0^\infty Q^2dx=\frac1b\left(\frac12+\frac12+\frac12+\frac38+\frac3{16}\right)=\frac{33}{16b},\qquad W=\frac{33e^2n}{16\varepsilon_gb}.$$

**Choice of $b$.** The field energy in the GaN is $\frac{\varepsilon_g}{2}\int(enQ/\varepsilon_g)^2dx=nW/2$. The half appears because each pair of electrons is counted once. At fixed $n$ the quantity to minimize is therefore $T+W/2$:

$$\frac{\hbar^2b}{4m}-\frac{33e^2n}{32\varepsilon_gb^2}=0\quad\Rightarrow\quad b^3=\frac{33me^2n}{8\hbar^2\varepsilon_g}.$$

Put $33e^2n/\varepsilon_g=8\hbar^2b^3/m$ into $W$; it becomes $\hbar^2b^2/(2m)=4T$. The subband energy contains the whole of $W$, because one electron feels all the others, so it is $T+W=5T$.

**Filling.** A two-dimensional band with two spins has $m/(\pi\hbar^2)$ states per area and energy. Placing $n$ electrons in it raises $E_F$ by $\pi\hbar^2n/m$. Together,

$$\Delta(n)=\frac{5\hbar^2b^2}{8m}+\frac{\pi\hbar^2n}{m}.$$

Because $b^2\propto n^{2/3}$, $\Delta$ vanishes with $n$, and the threshold is still $t_{cr}$. For a thick barrier the last term of the boxed law falls as $1/t$. To first order in $1/t$, $\Delta$ may be evaluated at $\sigma/e$:

$$n\simeq\frac{\sigma}{e}-\frac{\varepsilon_b}{e^2t}\left[E_D-\Delta E_C+\Delta(\sigma/e)\right].$$

The saturation value is unchanged. The shortfall from it still falls as $1/t$, but with a larger coefficient than in the simple law.

The law is implicit in $n$ but explicit in $t$:

$$t=\frac{\varepsilon_b\,[E_D-\Delta E_C+\Delta(n)]}{e(\sigma-en)} .$$

As $n$ grows from 0 to $\sigma/e$, the numerator rises and the denominator falls. Thus $t$ increases steadily, and each $t>t_{cr}$ belongs to one density.

## 5. The same result from the total energy

Counting energies covers the case of scarce donors as well. Relative to the empty channel, the energy per area is

$$U(n)=n(E_D-\Delta E_C)+\frac{[(\sigma-en)^2-\sigma^2]\,t}{2\varepsilon_b}+n\left(T+\frac W2\right)+\frac{\pi\hbar^2n^2}{2m}.$$

The terms are the cost of moving electrons from donors to the GaN band edge without fields, the change in barrier field energy, the confinement energy, and the filling energy. Since $b$ minimizes $T+W/2$, its variation does not contribute to $dU/dn$. As $W\propto n$ at fixed $b$, the third term contributes $T+W/2+W/2=T+W$. Hence

$$\frac{dU}{dn}=E_D-\Delta E_C-\frac{e(\sigma-en)t}{\varepsilon_b}+\Delta(n)=E_D-\Phi(n).$$

The second derivative, $e^2t/\varepsilon_b+d\Delta/dn$, is positive, so $U$ has a single minimum. With $N_D$ donors per area, $n$ is confined to $0\le n\le N_D$, and there are three cases:

- For $t\le t_{cr}$ the slope is not negative at $n=0$, and the channel stays empty.
- For $t>t_{cr}$ and enough donors, the minimum is where $\Phi=E_D$, which is the boxed law.
- If the law asks for more than $N_D$ electrons, the slope is still negative at the cap. All donors are ionized, $n=N_D$, and the surface is no longer pinned.

A metal gate is a further case. If its Schottky barrier is $e\phi_B$ and its voltage relative to the channel is $V_G$, then $\Phi=e(\phi_B-V_G)$ replaces $\Phi=E_D$. Setting $n=0$ gives the threshold voltage $V_{th}=\phi_B-\Delta E_C/e-\sigma t/\varepsilon_b$. At fixed composition, a thinner barrier moves it upwards.

## 6. Numbers for a 20 nm barrier

Take $m=0.20$ free-electron masses and a relative permittivity of 9.5 for GaN. The simple law gives

$$n=1.581\left(1-\frac{3.304}{20}\right)\times10^{13}=1.32\times10^{13}\ \text{cm}^{-2}.$$

Solving the full law by root finding gives $n=1.18\times10^{13}$ cm⁻², with a mean distance of 2.2 nm from the interface in the trial function. The subband energy is 0.430 eV and the filling energy 0.141 eV, so $\Delta=0.571$ eV. The correction is

$$\frac{\varepsilon_b\Delta}{e^2t}=\frac{7.97\times10^{-11}\times0.571}{1.602\times10^{-19}\times2.0\times10^{-8}}\ \text{m}^{-2}=0.142\times10^{13}\ \text{cm}^{-2},$$

which is the difference between the two laws. The barrier field is 0.81 MV/cm, a drop of 1.62 V over 20 nm, and the surface barrier is $1.62+0.45-0.57=1.50$ eV, as pinning requires.

To judge the closed form of $\Delta$, I solved the Schrödinger and Poisson equations together for the whole stack by finite differences. The mesh was 0.1 nm, the GaN 40 nm deep, and eight subbands were allowed. The barrier was given the GaN mass; a mass of 0.24 there raises the real-offset density by 0.1 % at 20 nm and 0.8 % at 4 nm. The density was varied until the surface barrier equalled $E_D$. A temperature of 30 K smoothed the filling. Densities are in $10^{13}$ cm⁻²:

| $t$ (nm) | simple law | full law | numerical, hard wall | numerical, real offset |
|---|---|---|---|---|
| 4 | 0.28 | 0.13 | 0.13 | 0.14 |
| 6 | 0.71 | 0.47 | 0.47 | 0.51 |
| 10 | 1.06 | 0.84 | 0.84 | 0.89 |
| 20 | 1.32 | 1.18 | 1.18 | 1.22 |
| 30 | 1.41 | 1.30 | 1.31 | 1.34 |

With a hard wall, the full law is within 1 % of the numerical density. This supports $\Delta$ as a whole; the comparison does not separate the error of the trial function from that of the single subband. Replacing the wall by the finite offset, with all else fixed, raises the density. Penetration into the barrier is therefore the main error of the full law: it is 9 % low at 4 nm and 3.5 % low at 20 nm, relative to the last column. In that column at 20 nm, 9 % of the electrons are inside the barrier and 90 % are in the lowest subband. The energy $\Delta$ suffers more than the density: with the real offset it is about 0.41 eV at 20 nm, not 0.57 eV. The larger value even exceeds the band offset of 0.45 eV, so the hard wall cannot be taken literally there. The single subband is also an approximation. With all electrons in the trial state, the GaN band edge far from the interface would lie only $3e^2n/(\varepsilon_gb)=0.50$ eV above its value at the interface, which is below the Fermi level of the full law, so some electrons must occupy higher subbands. The simple law is 90 % high at 4 nm and 8 % high at 20 nm.

At 20 nm, halving the mesh or deepening the GaN to 70 nm (with twelve subbands) changes the density by less than 0.01 %.

## 7. What the model leaves out

The following sizes are for the 20 nm barrier, each effect taken alone.

**Temperature.** Heating the channel to 300 K at fixed surface barrier raises $n$ by 0.1 %. Near $t_{cr}$ heat matters more: at 4 nm the rise is about 13 %, and the sharp threshold is smeared, with about $0.04\times10^{13}$ cm⁻² remaining at 3.3 nm. At the surface, let $E_d$ be the donor level's energy. The ionized fraction is $n/N_D=1/(1+2e^{(E_F-E_d)/kT})$. For $N_D=5\times10^{13}$ cm⁻² this puts $E_F$ 13 meV above the level, lowers $\Phi$ by as much, and raises $n$ by 0.2 %. Near $t_{cr}$ few donors are ionized and this shift is much larger. At 4 nm it is about 60 meV, and together with the heating of the channel it raises $n$ by about 45 %; at 3.3 nm about $0.08\times10^{13}$ cm⁻² remain.

**Exchange.** For a thin sheet with Fermi wave number $k_F=\sqrt{2\pi n}$, integrating the Coulomb interaction $e^2/(2\varepsilon_gq)$ over the occupied disc, seen from its rim, gives

$$-\frac{e^2}{8\pi^2\varepsilon_g}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta=-\frac{e^2k_F}{2\pi^2\varepsilon_g}=-83\ \text{meV}.$$

This raises $n$ by 1.6 %. The finite width of the channel nearly halves the effect: for the trial function the shift is $-46$ meV and the rise 0.9 %. Exchange varies as $n^{1/2}$ and the subband energy as $n^{2/3}$, so exchange wins at very low density, below a few times $10^{8}$ cm⁻². The mean-field shape of the onset at $t_{cr}$ should not be trusted in detail.

**Band shape and residual doping.** With a gap of 3.4 eV, the rough estimate $m(1+2E_{kin}/E_g)$, where $E_{kin}=0.086+0.071$ eV, gives a mass of 0.218 and raises $n$ by a few tenths of a per cent. Acceptors at $10^{15}$ cm⁻³ in the GaN, depleted across a band bending of one gap, hold $0.02\times10^{13}$ cm⁻² of negative charge. The channel loses about as many electrons, which is 1.5 % at 20 nm but about 13 % at 4 nm.

**Fields and equilibrium.** The barrier field is 3.2 MV/cm when the channel is empty, comparable with the breakdown field of GaN, roughly 3 MV/cm. At $t_{cr}$, however, the drop is only 1.05 V, too little for a carrier to gain the gap energy. The semiclassical tunnelling factor $\exp(-2\int\kappa\,dz)$ from donor to channel has, for a barrier mass of 0.20, exponent 15 at $t_{cr}$. At 20 nm, with the channel at its equilibrium density, it is 69 for the band profile of the full law and 77 for the numerical profile with the real offset; a barrier mass of 0.24 raises the latter to 85. Direct tunnelling therefore cannot bring the thicker barrier all the way to equilibrium in any useful time. The model needs another route, perhaps thermal transfer during growth, defects or light; which one acts is not settled here.

**Real heterostructures.** Barriers with about 30 % aluminium and 20 to 25 nm thickness typically hold roughly $10^{13}$ electrons per cm², the size found here. The input parameters are rough typical values. The assumption most open to doubt is a single dense donor level, since real surfaces depend on treatment and passivation. Moving $E_D$ by 0.3 eV shifts $t_{cr}$ by 0.9 nm and changes $n$ at 20 nm by at most about $0.07\times10^{13}$ cm⁻², or 6 %. Strain relaxation can matter more: losing all of $P_{pz}$ removes $0.64\times10^{13}$ cm⁻² from $\sigma/e$. Alloy disorder, which makes the offset and polarization vary in the plane, is not sized here.

Numbers in the example were calculated in double precision.
